# Minimum trimethylaluminium dose for a 300 mm wafer, with pumping correction: a numerical check

```python
"""
Minimum trimethylaluminium (TMA) dose for one face of a flat 300 mm wafer.
Result under test: N_min = sigma * pi * R^2, about 2.5e17 monomers per cycle.
  sigma : aluminium atoms retained per area and cycle
  R     : wafer radius
Also tested: dose of a short pulse in a well-mixed, pumped reactor,
  N = sigma*A_tot*theta + 4*S*sigma/(s*v) * ln(1/(1-theta))
  A_tot : all exposed area      theta : coverage relative to sigma
  S     : pump speed            s     : reaction probability on an empty site
  v     : mean thermal speed of the gas molecules
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

k_B, N_A = const.k, const.N_A
torr = const.torr

# ---------- inputs ----------
sigma_cm2 = 3.5e14            # Al atoms per cm^2
radius_cm = 15.0
edge_thickness_cm = 0.0775    # rough wafer thickness
line_temperature = 300.0      # K, supply line
gas_temperature = 473.0       # K, reactor
volume_L = 1.0
pump_L_s = 10.0
target = 0.99
sticking_low, sticking_high = 1e-3, 1e-2
film_density = 3.0            # g/cm^3, rough value for a deposited film
mass_Al, mass_C, mass_H, mass_O = 26.982, 12.011, 1.008, 15.999
molar_TMA = mass_Al + 3 * mass_C + 9 * mass_H
molar_oxide = 2 * mass_Al + 3 * mass_O

# ---------- minimum dose and conversions ----------
area_cm2 = np.pi * radius_cm**2
N_min = sigma_cm2 * area_cm2
amount_umol = N_min / N_A * 1e6
mass_ug = amount_umol * molar_TMA
gas_torr_L = N_min * k_B * line_temperature / torr * 1e3


def thickness_nm(areal_density, density):
    """Oxide thickness holding areal_density Al atoms per cm^2."""
    return areal_density * molar_oxide / (2 * density * N_A) * 1e7


# Test: element balance fixes the number of Al bound per precursor molecule.
# Rows are O, H, Al, C; columns are OH*, precursor, surface product, CH4.
def bound_Al_per_precursor(precursor, product):
    hydroxyl, methane = [1, 1, 0, 0], [0, 4, 0, 1]
    matrix = sp.Matrix([hydroxyl, precursor, product, methane]).T
    null = matrix.nullspace()
    assert len(null) == 1
    return -null[0][2] * product[2] / null[0][1]


monomer, dimer = [0, 9, 1, 3], [0, 18, 2, 6]
one_bond, two_bonds = [1, 6, 1, 2], [2, 3, 1, 1]
assert bound_Al_per_precursor(monomer, one_bond) == 1
assert bound_Al_per_precursor(monomer, two_bonds) == 1
Al_per_dimer = bound_Al_per_precursor(dimer, one_bond)
assert Al_per_dimer == 2

# Test: sum the retained atoms over small square patches of the wafer.
patch_cm = 0.02
centres = np.arange(-radius_cm + patch_cm / 2, radius_cm, patch_cm)
inside = centres[:, None]**2 + centres[None, :]**2 < radius_cm**2
N_patches = inside.sum() * sigma_cm2 * patch_cm**2
assert abs(N_patches / N_min - 1) < 1e-3
assert abs(N_min / 2.5e17 - 1) < 0.02

# Test: gas quantity from the tabulated molar volume at 273.15 K and 1 atm.
molar_volume = const.value(
    "molar volume of ideal gas (273.15 K, 101.325 kPa)")
gas_check = (N_min / N_A * molar_volume * 1e3 * 760
             * line_temperature / 273.15)
assert abs(gas_check / gas_torr_L - 1) < 1e-5

# Test: thickness formula on corundum, whose hexagonal cell (a, c in nm)
# has six oxide layers along c with two Al atoms each per cell base.
a_cell, c_cell, corundum_density = 0.476, 1.299, 3.99
layer_density_cm2 = 2 / (a_cell**2 * np.sqrt(3) / 2) * 1e14
assert abs(thickness_nm(layer_density_cm2, corundum_density)
           / (c_cell / 6) - 1) < 0.01

# ---------- pumped reactor, SI units inside ----------
sigma = sigma_cm2 * 1e4
area = area_cm2 * 1e-4
volume = volume_L * 1e-3
pump = pump_L_s * 1e-3
molecule_mass = molar_TMA * 1e-3 / N_A
speed = np.sqrt(8 * k_B * gas_temperature / (np.pi * molecule_mass))
gap = volume / area
side_area = 2 * np.pi * radius_cm * 1e-2 * gap
total_area = 2 * area + side_area


def pump_loss(pump_speed, sticking, theta):
    return 4 * pump_speed * sigma / (sticking * speed) * np.log(1 / (1 - theta))


def pulse_dose(pump_speed, sticking, theta, exposed_area):
    return sigma * exposed_area * theta + pump_loss(pump_speed, sticking, theta)


# Test: wall flux per unit gas density from the Maxwell distribution.
width = np.sqrt(k_B * gas_temperature / molecule_mass)
flux_integral = width * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(flux_integral / (speed / 4) - 1) < 1e-8

# Test: random hits on discrete sites reach the target at the stated fluence.
rng = np.random.default_rng(7)
site_count, trial_sticking = 200_000, 0.1
hit_count = int(site_count * np.log(1 / (1 - target)) / trial_sticking)
hit_sites = rng.integers(0, site_count, hit_count)
reactive = rng.random(hit_count) < trial_sticking
filled = np.bincount(hit_sites[reactive], minlength=site_count) > 0
simulated_coverage = filled.mean()
assert abs(simulated_coverage - target) < 1.5e-3   # statistical scatter


# Test: search for the dose by integrating the gas and surface rate equations.
def final_coverage(dose, pump_speed, sticking, exposed_area):
    capacity = sigma * exposed_area
    hit_rate = sticking * speed * exposed_area / (4 * volume)

    def rates(t, y):
        gas, theta = y            # gas is in units of the surface capacity
        uptake = hit_rate * gas * (1 - theta)
        return [-pump_speed / volume * gas - uptake, uptake]

    end = 40 * volume / pump_speed
    run = solve_ivp(rates, (0, end), [dose / capacity, 0.0],
                    method="LSODA", rtol=1e-9, atol=1e-12)
    assert run.success
    return run.y[1, -1]


def searched_dose(pump_speed, sticking, exposed_area):
    capacity = sigma * exposed_area
    return brentq(lambda x: final_coverage(x * capacity, pump_speed, sticking,
                                           exposed_area) - target,
                  0.5, 40.0, xtol=1e-8)  * capacity


largest_error = 0.0
for case in [(pump, sticking_low, total_area), (pump, sticking_low, area),
             (pump, sticking_high, total_area),
             (pump / 10, sticking_low, total_area)]:
    numerical = searched_dose(*case)
    formula = pulse_dose(case[0], case[1], target, case[2])
    largest_error = max(largest_error, abs(numerical / formula - 1))
assert largest_error < 1e-4

# Nearly unpumped reactor with only the wafer exposed: dose tends to uptake.
slow_dose = searched_dose(pump / 1000, sticking_low, area)
slow_ratio = slow_dose / (target * N_min)
assert 1.0 < slow_ratio < 1.01

# ---------- numbers for the example ----------
uptake_all = sigma * total_area * target
loss_low = pump_loss(pump, sticking_low, target)
loss_high = pump_loss(pump, sticking_high, target)
dose_low = uptake_all + loss_low
dose_high = uptake_all + loss_high
fluence_cm2 = sigma / sticking_low * np.log(1 / (1 - target)) * 1e-4
exposure = (4 * fluence_cm2 * 1e4 / speed) * k_B * gas_temperature / torr
start_pressure = dose_low * k_B * gas_temperature / volume / torr
edge_area_cm2 = 2 * np.pi * radius_cm * edge_thickness_cm

print("MINIMUM DOSE")
print(f"retained Al density: {sigma_cm2:.2e} atoms/cm^2")
print(f"wafer radius: {radius_cm:.1f} cm")
print(f"area of one face: {area_cm2:.1f} cm^2")
print(f"minimum dose: {N_min:.3e} monomers per cycle")
print(f"same, summed over patches: {N_patches:.3e} monomers")
print(f"amount: {amount_umol:.3f} umol")
print(f"molar mass of TMA: {molar_TMA:.2f} g/mol")
print(f"mass: {mass_ug:.1f} ug")
print(f"supply-line temperature: {line_temperature:.0f} K")
print(f"gas quantity, if all monomer: {gas_torr_L:.2e} Torr L")
print(f"if all dimer: {N_min / float(Al_per_dimer):.2e} molecules")
print(f"molar mass of Al2O3: {molar_oxide:.2f} g/mol")
print(f"film density (rough): {film_density:.1f} g/cm^3")
print(f"oxide per cycle: {thickness_nm(sigma_cm2, film_density):.3f} nm")
print("NEGLECTED SURFACES")
print(f"back face, if exposed: +{N_min:.2e} monomers")
print(f"wafer thickness (rough): {edge_thickness_cm * 10:.3f} mm")
print(f"wafer edge area: {edge_area_cm2:.1f} cm^2")
print(f"wafer edge adds: {100 * edge_area_cm2 / area_cm2:.1f} %")
print("PUMPED REACTOR (illustrative values)")
print(f"volume: {volume_L:.1f} L")
print(f"gap above wafer: {gap * 100:.2f} cm")
print(f"side wall area: {side_area * 1e4:.0f} cm^2")
print(f"wafer + lid + side wall: {total_area * 1e4:.0f} cm^2")
print(f"gas temperature: {gas_temperature:.0f} K")
print(f"mean thermal speed: {speed:.0f} m/s")
print(f"pump speed: {pump_L_s:.0f} L/s")
print(f"gas residence time: {volume / pump:.2f} s")
print(f"target coverage: {target:.2f}")
print(f"ln(1/(1-coverage)): {np.log(1 / (1 - target)):.3f}")
print(f"uptake by all surfaces: {uptake_all:.2e} molecules")
print(f"reaction probability, case 1: {sticking_low:.0e}")
print(f"needed fluence, case 1: {fluence_cm2:.2e} hits/cm^2")
print(f"needed exposure, case 1: {exposure:.2e} Torr s")
print(f"pump loss, case 1: {loss_low:.2e} molecules")
print(f"dose, case 1: {dose_low:.2e} molecules")
print(f"dose / minimum, case 1: {dose_low / N_min:.1f}")
print(f"starting pressure, case 1: {start_pressure:.2f} Torr")
print(f"reaction probability, case 2: {sticking_high:.0e}")
print(f"pump loss, case 2: {loss_high:.2e} molecules")
print(f"dose, case 2: {dose_high:.2e} molecules")
print(f"dose / minimum, case 2: {dose_high / N_min:.1f}")
print("CHECKS")
print(f"coverage from random hits: {simulated_coverage:.4f}")
print(f"largest dose-formula error: {largest_error:.1e}")
print(f"pump/1000, wafer only: dose/uptake = {slow_ratio:.4f}")
print("verified")
```

Output:

```
MINIMUM DOSE
retained Al density: 3.50e+14 atoms/cm^2
wafer radius: 15.0 cm
area of one face: 706.9 cm^2
minimum dose: 2.474e+17 monomers per cycle
same, summed over patches: 2.474e+17 monomers
amount: 0.411 umol
molar mass of TMA: 72.09 g/mol
mass: 29.6 ug
supply-line temperature: 300 K
gas quantity, if all monomer: 7.69e-03 Torr L
if all dimer: 1.24e+17 molecules
molar mass of Al2O3: 101.96 g/mol
film density (rough): 3.0 g/cm^3
oxide per cycle: 0.099 nm
NEGLECTED SURFACES
back face, if exposed: +2.47e+17 monomers
wafer thickness (rough): 0.775 mm
wafer edge area: 7.3 cm^2
wafer edge adds: 1.0 %
PUMPED REACTOR (illustrative values)
volume: 1.0 L
gap above wafer: 1.41 cm
side wall area: 133 cm^2
wafer + lid + side wall: 1547 cm^2
gas temperature: 473 K
mean thermal speed: 373 m/s
pump speed: 10 L/s
gas residence time: 0.10 s
target coverage: 0.99
ln(1/(1-coverage)): 4.605
uptake by all surfaces: 5.36e+17 molecules
reaction probability, case 1: 1e-03
needed fluence, case 1: 1.61e+18 hits/cm^2
needed exposure, case 1: 8.47e-03 Torr s
pump loss, case 1: 1.73e+18 molecules
dose, case 1: 2.27e+18 molecules
dose / minimum, case 1: 9.2
starting pressure, case 1: 0.11 Torr
reaction probability, case 2: 1e-02
pump loss, case 2: 1.73e+17 molecules
dose, case 2: 7.09e+17 molecules
dose / minimum, case 2: 2.9
CHECKS
coverage from random hits: 0.9900
largest dose-formula error: 1.4e-08
pump/1000, wafer only: dose/uptake = 1.0071
verified
```
